# Size distribution of irreversible point islands with constant capture numbers: a numerical check

```python
"""
Result under test: for irreversible growth of point islands with capture numbers
independent of size and time, the late-time scaled island-size distribution is
    f(u) = (1/3) (1 - 2u/3)^(-1/2) for u < 3/2, and 0 for u > 3/2,
where u = s/S, S = mean island size (s >= 2), f = N_s S / N.
Symbols: F deposition rate per site, D hop rate, sigma1 and sigma capture numbers
of adatoms and islands, kappa = sigma1/sigma, rho = F/(D sigma),
N1 = sqrt(rho) n adatom density, N = sqrt(rho) m island density,
theta = sqrt(rho) T coverage, tau = integral of D sigma N1 dt (capture clock).
"""
import numpy as np
from scipy.integrate import odeint, quad
from scipy.optimize import minimize_scalar
from scipy.stats import poisson


def limit_f(u):
    return (1 - 2 * u / 3) ** -0.5 / 3


def solve_scaled(taus, kappa=1.0, q=0.0, s_max=2):
    """Integrate the scaled rate equations in the capture clock.
    State: T, w = n^2/2, m, then N_2 ... N_smax in units of sqrt(rho).
    All capture numbers vary in time as (1 + tau)^(-q); q = 0 is constant."""
    def rhs(tau, y):
        n = np.sqrt(2 * abs(y[1]))
        supply = (1 + tau) ** q
        d = np.empty_like(y)
        d[0] = supply / n
        d[1] = supply - 4 * kappa * y[1] - y[2] * n
        d[2] = kappa * n
        d[3] = kappa * n - y[3]
        d[4:] = y[3:-1] - y[4:]
        return d
    tau0 = 1e-6                      # short-time series: n = sqrt(2 tau)
    y0 = np.zeros(s_max + 2)
    y0[0] = np.sqrt(2 * tau0)
    y0[1] = tau0
    y0[2] = y0[3] = kappa * np.sqrt(8.0) / 3 * tau0 ** 1.5
    times = np.concatenate(([tau0], np.atleast_1d(taus)))
    return odeint(rhs, y0, times, tfirst=True, ml=2, mu=1,
                  rtol=1e-7, atol=1e-10, mxstep=200000)[1:]


def distribution(y):
    """Sizes, scaled distribution, mean size and island density by explicit sums."""
    dens = y[3:]
    s = np.arange(2, 2 + len(dens))
    total = dens.sum()
    mean = (s * dens).sum() / total
    return s, dens * mean / total, mean, total


def f_at(y, u):
    s, f, mean, _ = distribution(y)
    return np.interp(np.asarray(u) * mean, s, f)


# --- physical-time rate equations against the scaled, D/F-free equations
def physical_run(F, D, sigma1, sigma, t_end, s_max):
    def rhs(t, y):
        a, isl = y[1], y[2:]
        d = np.empty_like(y)
        d[0] = D * sigma * a
        d[1] = F - 2 * D * sigma1 * a * a - D * sigma * a * isl.sum()
        d[2] = D * sigma1 * a * a - D * sigma * a * isl[0]
        d[3:] = D * sigma * a * (isl[:-1] - isl[1:])
        return d
    return odeint(rhs, np.zeros(s_max + 1), [0.0, t_end], tfirst=True,
                  rtol=1e-9, atol=1e-14, mxstep=200000)[1]


scaling_errors = []
for F_, D_, s1_, s_ in [(0.01, 1e8, 3.0, 3.0), (0.01, 1e6, 2.0, 4.0)]:
    root = np.sqrt(F_ / (D_ * s_))
    t_end = 170.0 * root / F_
    phys = physical_run(F_, D_, s1_, s_, t_end, 110)
    scaled = solve_scaled([phys[0]], kappa=s1_ / s_, s_max=110)[0]
    diff = np.abs(phys[2:] / root - scaled[3:]).max() / scaled[3:].max()
    scaling_errors.append(diff)
    assert diff < 1e-3
    assert abs(scaled[0] / 170.0 - 1) < 1e-3

# --- worked example parameters; find the capture clock at the chosen coverage
F, D, sigma1, sigma, theta = 0.01, 1e8, 3.0, 3.0, 0.15
kappa = sigma1 / sigma
root_rho = np.sqrt(F / (D * sigma))
tau_grid = np.arange(0.5, 2000.25, 0.5)
history = solve_scaled(tau_grid, kappa)
tau_ex = float(np.interp(theta / root_rho, history[:, 0], tau_grid))

# --- long size-resolved run
tau_a, tau_b = 500.0, 2000.0
s_max = int(tau_b + 9 * np.sqrt(tau_b)) + 10
run_a, run_ex, run_b = solve_scaled([tau_a, tau_ex, tau_b], kappa, s_max=s_max)
for y in (run_a, run_ex, run_b):
    s, f, mean, total = distribution(y)
    assert abs(total / y[2] - 1) < 1e-4
    assert abs((mean * total + np.sqrt(2 * y[1])) / y[0] - 1) < 1e-4

# --- growth laws and the logarithmic correction
s_b, f_b, mean_b, total_b = distribution(run_b)
n_b = np.sqrt(2 * run_b[1])
ratio_m = total_b / np.sqrt(2 * kappa * tau_b)
ratio_n = n_b * np.sqrt(2 * kappa * tau_b)
ratio_S = mean_b / (2 * tau_b / 3)
for r in (ratio_m, ratio_n, ratio_S):
    assert abs(r - 1) < 0.01
lag_a = tau_a - run_a[2] ** 2 / (2 * kappa)
lag_b = tau_b - run_b[2] ** 2 / (2 * kappa)
assert abs((lag_b - lag_a) - np.log(tau_b / tau_a)) < 0.04

# --- Poisson-kernel solution of the size chain, by quadrature over birth times
n_hist = np.sqrt(2 * history[:, 1])
chain_errors = []
for size in (300, 1000):
    kernel = poisson.pmf(size - 2, tau_b - tau_grid)
    integral = kappa * np.trapezoid(n_hist * kernel, tau_grid) \
        if hasattr(np, "trapezoid") else kappa * np.trapz(n_hist * kernel, tau_grid)
    chain_errors.append(abs(integral / run_b[3 + size - 2] - 1))
    assert chain_errors[-1] < 1e-3

# --- limiting distribution, its approach, its edge and independence of kappa
u_test = np.array([0.1, 0.25, 0.5, 0.75, 1.0, 1.25])
dev_a = np.abs(f_at(run_a, u_test) / limit_f(u_test) - 1).max()
dev_b = np.abs(f_at(run_b, u_test) / limit_f(u_test) - 1).max()
assert dev_b < 0.02 and dev_b < dev_a
f_beyond = float(f_at(run_b, 1.75))
assert abs(f_beyond) < 1e-6
kappa_devs = {}
for k in (0.25, 4.0):
    y = solve_scaled([tau_b], k, s_max=s_max)[0]
    kappa_devs[k] = np.abs(f_at(y, u_test) / limit_f(u_test) - 1).max()
    assert kappa_devs[k] < 0.03

moments = [quad(lambda u: u ** k * limit_f(u), 0, 1.5)[0] for k in range(3)]
assert np.allclose(moments, [1, 1, 1.2], atol=1e-6)
second_b = (s_b ** 2 * f_b).sum() / mean_b ** 3
assert abs(second_b / moments[2] - 1) < 0.01


# --- smoothed edge: f = tau^(1/4) G(z)/3 with z = (s - tau)/sqrt(tau)
def edge_G(z):
    # substitution y = v^2 removes the inverse-square-root singularity
    val = quad(lambda v: 2 * np.exp(-0.5 * (v * v + z) ** 2), 0, 5)[0]
    return val / np.sqrt(2 * np.pi)


best = minimize_scalar(lambda z: -edge_G(z), bounds=(-3, 2), method="bounded")
z_peak, G_peak = best.x, -best.fun
peaks = {}
for tau, y, tol in ((tau_a, run_a, 0.13), (tau_b, run_b, 0.07)):
    s, f, mean, _ = distribution(y)
    i = f.argmax()
    predicted = tau ** 0.25 * G_peak / 3
    peaks[tau] = (f[i], predicted, s[i] / mean)
    # finite-time corrections fall roughly as tau^(-1/2), hence the tolerances
    assert abs(f[i] / predicted - 1) < tol

# --- capture numbers that drift in time change the law
q = -0.2
p = (1 + q) / 2
u_drift = np.array([0.25, 0.5, 0.75, 1.0])
drift_run = solve_scaled([tau_b], kappa, q=q, s_max=s_max)[0]
drift_num = f_at(drift_run, u_drift)
drift_law = p / (1 + p) * (1 - u_drift / (1 + p)) ** (p - 1)
assert np.abs(drift_num / drift_law - 1).max() < 0.03
assert np.abs(drift_num / limit_f(u_drift) - 1).max() > 0.05

# --- worked example against the closed growth laws
s_ex, f_ex, mean_ex, total_ex = distribution(run_ex)
N_ex = root_rho * total_ex
N1_ex = root_rho * np.sqrt(2 * run_ex[1])
N_law = (3 * kappa * theta * F / (D * sigma)) ** (1 / 3)
N1_law = F / (D * sigma * N_law)
assert abs(run_ex[0] * root_rho / theta - 1) < 1e-3
assert abs(N_ex / N_law - 1) < 0.01
assert abs(N1_ex / N1_law - 1) < 0.01
assert abs(mean_ex / (theta / N_law) - 1) < 0.01

print(f"Example: F = {F} /(site s), D = {D:.0e} /s, sigma1 = {sigma1}, sigma = {sigma}")
print(f"coverage = {theta} ML, deposition time = {theta / F:.1f} s")
print(f"crossover coverage sqrt(F/(D sigma)) = {root_rho:.3e} ML")
print(f"scaled coverage T = {theta / root_rho:.0f}")
print(f"capture clock tau = {tau_ex:.1f}")
print(f"island density: numerical {N_ex:.4e}, law {N_law:.4e} per site")
print(f"adatom density: numerical {N1_ex:.4e}, law {N1_law:.4e} per site")
print(f"mean size S: numerical {mean_ex:.1f}, law {theta / N_law:.1f} atoms")
print(f"edge size 3S/2 = {1.5 * mean_ex:.1f} atoms")
i_ex = f_ex.argmax()
print(f"example peak: s = {s_ex[i_ex]} atoms, u = {s_ex[i_ex] / mean_ex:.3f}, f = {f_ex[i_ex]:.3f}")
print("u, f(example), f(tau=2000), f(limit):")
for u in u_test:
    print(f"  {u:.2f}  {f_at(run_ex, u):.4f}  {f_at(run_b, u):.4f}  {limit_f(u):.4f}")
print(f"f at u = 1.75, tau = 2000: {abs(f_beyond):.1e}")
print(f"largest relative deviation, tau = 500: {dev_a:.2e}")
print(f"largest relative deviation, tau = 2000: {dev_b:.2e}")
for k, v in kappa_devs.items():
    print(f"same at tau = 2000 with kappa = {k}: {v:.2e}")
print(f"tau = 2000, numerical/law: m {ratio_m:.4f}, n {ratio_n:.4f}, S {ratio_S:.4f}")
print(f"lag tau - m^2/(2 kappa): {lag_a:.3f} at 500, {lag_b:.3f} at 2000")
print(f"lag increase {lag_b - lag_a:.3f}, ln 4 = {np.log(tau_b / tau_a):.3f}")
print(f"moments 0, 1, 2 of limit: {moments[0]:.4f} {moments[1]:.4f} {moments[2]:.4f}")
print(f"second moment at tau = 2000: {second_b:.4f}")
print(f"edge function maximum: G = {G_peak:.4f} at z = {z_peak:.4f}")
for tau, (num, pred, up) in peaks.items():
    print(f"peak at tau = {tau:.0f}: f = {num:.3f}, edge law {pred:.3f}, u = {up:.3f}")
print(f"drifting capture, q = {q}, p = {p:.2f}, edge u = {1 + p:.2f}; u, f, law:")
for u, a, b in zip(u_drift, drift_num, drift_law):
    print(f"  {u:.2f}  {a:.4f}  {b:.4f}")
print(f"largest error of D/F-free scaling: {max(scaling_errors):.1e}")
print(f"largest error of Poisson-kernel solution: {max(chain_errors):.1e}")
print("all tests passed")
```

It prints:

```
Example: F = 0.01 /(site s), D = 1e+08 /s, sigma1 = 3.0, sigma = 3.0
coverage = 0.15 ML, deposition time = 15.0 s
crossover coverage sqrt(F/(D sigma)) = 5.774e-06 ML
scaled coverage T = 25981
capture clock tau = 916.2
island density: numerical 2.4609e-04, law 2.4662e-04 per site
adatom density: numerical 1.3530e-07, law 1.3516e-07 per site
mean size S: numerical 609.5, law 608.2 atoms
edge size 3S/2 = 914.3 atoms
example peak: s = 891 atoms, u = 1.462, f = 1.834
u, f(example), f(tau=2000), f(limit):
  0.10  0.3467  0.3458  0.3450
  0.25  0.3670  0.3660  0.3651
  0.50  0.4105  0.4093  0.4082
  0.75  0.4744  0.4728  0.4714
  1.00  0.5823  0.5796  0.5774
  1.25  0.8331  0.8239  0.8165
f at u = 1.75, tau = 2000: 3.2e-12
largest relative deviation, tau = 500: 3.97e-02
largest relative deviation, tau = 2000: 9.03e-03
same at tau = 2000 with kappa = 0.25: 8.99e-03
same at tau = 2000 with kappa = 4.0: 9.04e-03
tau = 2000, numerical/law: m 0.9979, n 1.0016, S 0.9987
lag tau - m^2/(2 kappa): 7.184 at 500, 8.578 at 2000
lag increase 1.395, ln 4 = 1.386
moments 0, 1, 2 of limit: 1.0000 1.0000 1.2000
second moment at tau = 2000: 1.2005
edge function maximum: G = 1.0211 at z = -0.7650
peak at tau = 500: f = 1.569, edge law 1.610, u = 1.450
peak at tau = 2000: f = 2.241, edge law 2.276, u = 1.475
drifting capture, q = -0.2, p = 0.40, edge u = 1.40; u, f, law:
  0.25  0.3231  0.3215
  0.50  0.3744  0.3724
  0.75  0.4552  0.4528
  1.00  0.6098  0.6059
largest error of D/F-free scaling: 1.1e-07
largest error of Poisson-kernel solution: 4.4e-08
all tests passed
```
